# Choosing a Stable Kane-Band Energy Conversion in Single Precision

## What goes wrong without a stable conversion

A transport calculation for a III-V channel converts wavevector to energy and back many times. If the band is nonparabolic and the energy comes from the familiar quadratic formula in single precision, a slow electron can lose its energy altogether. With the parameters used below, a wavevector of \(10^{-4}\ \mathrm{nm^{-1}}\) returns an energy of zero, and the inverse conversion then returns a wavevector of zero. A rate that divides by either number fails. Setting the nonparabolicity to zero, to recover a parabolic band, gives \(0/0\).

The band model is not at fault. The formula subtracts two nearly equal numbers, and an algebraically equivalent form avoids this. The settings concerned are the effective mass, the nonparabolicity \(\alpha\), the working precision and the units.

## The band behind the setting

Let \(E\) be measured upward from the conduction-band edge, and let \(k\ge 0\) be the magnitude of the wavevector in an isotropic valley. The simplest source of nonparabolicity is a conduction level coupled to one valence level a gap \(E_g\) below it:

\[
H=\begin{pmatrix}0&Pk\\ Pk&-E_g\end{pmatrix}.
\]

Here \(P\) is a real coupling constant. The condition \(\det(H-E)=0\) reads

\[
(-E)(-E_g-E)-P^2k^2=0
\quad\Longrightarrow\quad
E(E+E_g)=P^2k^2 .
\]

Division by \(E_g\) gives the standard form

\[
E(1+\alpha E)=\gamma,\qquad \gamma=Ck^2,\qquad C=\frac{\hbar^2}{2m^*},
\]

with \(\alpha=1/E_g\) and \(C=P^2/E_g\) in this two-level model. The quantity \(\gamma\) is the energy that a parabolic band of the same edge mass would have. In a material with more bands, \(\alpha\ge0\) is better treated as a fitted parameter.

## From the quadratic to the stable form

Written as \(\alpha E^2+E-\gamma=0\), the relation has for \(\alpha>0\) the roots

\[
E_\pm=\frac{-1\pm r}{2\alpha},\qquad r=\sqrt{1+4\alpha\gamma}.
\]

The plus sign gives \(E=0\) at \(k=0\), so it is the conduction branch. The minus sign gives \(-1/\alpha\) there; it is the valence-like branch, and it moves to \(-\infty\) as \(\alpha\to0\).

Multiply the numerator and denominator of \(E_+\) by \(r+1\), and use \(r^2-1=4\alpha\gamma\):

\[
E=\frac{(r-1)(r+1)}{2\alpha(r+1)}
=\frac{4\alpha\gamma}{2\alpha(r+1)}
=\frac{2\gamma}{1+\sqrt{1+4\alpha\gamma}} .
\]

The factor \(\alpha\) has cancelled from the denominator, and the remaining sum has two positive terms. At \(\alpha=0\) the formula gives \(E=2\gamma/2=\gamma\), so a parabolic band needs no separate branch.

The approach to that limit follows from \(E=\gamma-\alpha E^2\). Inserting \(E\approx\gamma\) on the right gives \(E\approx\gamma-\alpha\gamma^2\). Inserting this result, with \(E^2\approx\gamma^2-2\alpha\gamma^3\), gives

\[
E=\gamma-\alpha\gamma^2+2\alpha^2\gamma^3+O(\alpha^3\gamma^4).
\]

Nonparabolicity lowers the energy at fixed \(k\). In the opposite limit, \(\alpha\gamma\gg1\), the root dominates the denominator and

\[
E\approx\frac{2\gamma}{2\sqrt{\alpha\gamma}}=\sqrt{\frac{\gamma}{\alpha}}=k\sqrt{\frac{C}{\alpha}} .
\]

The band becomes linear in \(k\). In the two-level model \(C/\alpha=P^2\), so the slope is the coupling \(P\).

## Why the subtraction is costly

Let \(u=2^{-24}=5.96\times10^{-8}\) be the unit roundoff of single precision: with rounding to nearest, each basic operation has a relative error of at most \(u\), barring overflow and underflow. Put \(t=4\alpha\gamma\) and take \(t\ll1\).

Storing \(1+t\) costs an absolute error of up to \(u\). The square root halves this to \(u/2\), and rounding the root adds up to \(u\), so \(r\) is uncertain by up to \(1.5u\). The difference that carries the energy is \(r-1\approx t/2\). Subtracting 1 adds no rounding error here, but it exposes the one already made:

\[
\left|\frac{\delta E}{E}\right|\lesssim\frac{1.5u}{t/2}=\frac{3u}{t}.
\]

This is the leading term of an upper estimate, not the error at each point. In random samples with \(t\) between \(10^{-6}\) and \(10^{-2}\), the largest error in each decade was between 0.998 and 1.000 times this estimate.

The point of total loss follows from the spacing \(2u\) of stored numbers just above 1. If \(1+t\) is stored as 1, the energy is zero. If it is stored as \(1+2u\), its root is slightly below \(1+u\), the midpoint between 1 and the next number, and rounds to 1 as well. The next value, \(1+4u\), has a root that rounds to \(1+2u\). The energy therefore vanishes for \(t<3u\), or

\[
k<\sqrt{\frac{3u}{4\alpha C}} .
\]

In absolute terms, the error for small \(t\) is at most about \((3u/t)\gamma=3u/(4\alpha)\), which grows as the band becomes more parabolic. For \(\alpha=1.2\ \mathrm{eV^{-1}}\) it is about \(4\times10^{-8}\) eV, far below thermal energies. For \(\alpha=10^{-6}\ \mathrm{eV^{-1}}\) it is about 0.045 eV, and every \(\gamma\) below that value returns zero. A tiny \(\alpha\) is thus no safe substitute for \(\alpha=0\) in the subtracting formula.

## How accurate the stable form is

First consider how strongly the true energy responds to its input. Since \(r=1+2\alpha E\), we have \(d\gamma/dE=1+2\alpha E=r\) and \(1+\alpha E=(r+1)/2\). Hence

\[
\frac{d\ln E}{d\ln\gamma}=\frac{\gamma}{E}\frac{1}{r}
=\frac{1+\alpha E}{r}=\frac{r+1}{2r},
\]

which lies between 1/2 and 1. The problem does not amplify relative errors; the large error above belongs to the formula.

Now follow the roundings, to first order in \(u\), for positive \(k\) and for stored values of \(k\), \(C\) and \(\alpha\).

1. Forming \(\gamma=C(kk)\) takes two multiplications, an error of up to \(2u\). Its effect on \(E\) is at most \(2u(r+1)/(2r)=(1+1/r)u\).
2. Multiplication by 4 is free of rounding in binary arithmetic, so \(t=(4\alpha)\gamma\) adds one rounding. It enters \(1+t\) with weight \(t/(1+t)=1-1/r^2\), and the addition gives one more.
3. The square root halves the sum of these and adds its own rounding: \(\tfrac12(2-1/r^2)+1=2-1/(2r^2)\).
4. This error enters \(1+r\) with weight \(r/(1+r)\). The addition and the final division contribute one rounding each.

Items 2 to 4 together give, in units of \(u\),

\[
A(r)=2+\frac{r}{1+r}\left(2-\frac{1}{2r^2}\right)
=2+\frac{2r-1/(2r)}{1+r}.
\]

Adding item 1 gives the forward bound

\[
F(r)=1+\frac1r+A(r)=5-\frac{r-\frac12}{r(r+1)}<5 .
\]

The second form follows by putting the terms over the common denominator \(r(r+1)\); the inequality holds because \(r\ge1\). If \(C\) and \(\alpha\) were themselves rounded from decimal input, their combined effect adds at most one further \(u\). The response to \(C\) is \((1+\alpha E)/r\), that to \(\alpha\) has magnitude \(\alpha E/r\), and the two sum to 1.

## The round trip

The inverse is read directly from the band relation and contains no subtraction:

\[
k=\sqrt{\frac{E(1+\alpha E)}{C}} .
\]

The rounding of \(\alpha E\) enters \(1+\alpha E\) with weight \(\alpha E/(1+\alpha E)=(r-1)/(r+1)\). The addition, product and quotient give three more roundings. The root halves the total and adds one:

\[
K(r)=\frac12\left(\frac{r-1}{r+1}+3\right)+1=\frac{3r+2}{r+1}<3 .
\]

For the trip \(k\to E\to k\), the \(2u\) error in \(\gamma\) becomes \(u\) in \(k\), because \(k\propto\sqrt\gamma\). The rest of the energy error is multiplied by \(d\ln k/d\ln E=r/(r+1)\). The bound is

\[
\frac{r}{r+1}A(r)+1+K(r)<4+1+3=8,
\]

where \(A<4\) has been used. For the trip \(E\to k\to E\), the error in \(k\) is multiplied by \((r+1)/r\), and the forward error is added:

\[
\frac{r+1}{r}K(r)+F(r)
=3+\frac2r+F(r)
=8+\frac{1}{r+1}+\frac{5}{2r(r+1)}\le9.75 .
\]

The last expression falls as \(r\) grows, so its maximum is at \(r=1\).

These bounds were tested on 200,000 random samples in each direction, with \(k\) from \(10^{-8}\) to \(10^3\ \mathrm{nm^{-1}}\), starting energies from \(10^{-12}\) to \(10^3\) eV, and \(\alpha\) either zero or from \(10^{-6}\) to \(10^2\ \mathrm{eV^{-1}}\). The wide ranges test the arithmetic, not the band model. The largest errors were \(3.88u\) forward, \(3.85u\) for \(k\to E\to k\) and \(5.88u\) for \(E\to k\to E\). The round trip is accurate to a few units of \(u\), but it need not return the identical stored number.

## A channel electron

Take \(m^*=0.04\,m_0\), \(\alpha=1.2\ \mathrm{eV^{-1}}\) and \(k=0.5\ \mathrm{nm^{-1}}\). Then

\[
C=\frac{0.038100}{0.04}\ \mathrm{eV\,nm^2}=0.9525\ \mathrm{eV\,nm^2},
\qquad
\gamma=C(0.5\ \mathrm{nm^{-1}})^2=0.2381\ \mathrm{eV},
\]

\[
r=\sqrt{1+1.1430}=1.4639,
\qquad
E=\frac{2(0.2381\ \mathrm{eV})}{2.4639}=0.1933\ \mathrm{eV}=193.3\ \mathrm{meV}.
\]

The parabolic energy is 23% higher than the Kane energy. The single-precision errors, relative to a double-precision solution of the band relation, are:

| \(k\) (nm⁻¹) | \(E\) (eV) | stable form | subtracting form |
|---|---|---|---|
| 0.5 | 0.193 | 8.0e-8 | 7.4e-8 |
| 0.05 | 2.37e-3 | 6.3e-8 | 9.6e-6 |
| 0.005 | 2.38e-5 | 8.0e-8 | 8.2e-4 |
| 0.0005 | 2.38e-7 | 5.3e-8 | 4.3e-2 |
| 0.0001 | 9.52e-9 | 4.2e-8 | 1.0 |

In the first row \(t\) is of order one, the cancellation is mild, and the subtracting form happens to be slightly better at this point. Further down, its error grows roughly as \(1/k^2\), as \(3u/t\) suggests, until the energy vanishes below \(k=1.98\times10^{-4}\ \mathrm{nm^{-1}}\). The worst rows lie far below \(k_BT=0.0259\) eV at 300 K. For this \(\alpha\), the benefit is protection against zeros and inaccurate small divisors, not a visible change in a thermal average.

## How far the band model can be trusted

The parameters are rough typical values for an In₀.₅₃Ga₀.₄₇As channel, whose gap is roughly 0.75 eV. The two-level estimate \(1/E_g=1.33\ \mathrm{eV^{-1}}\) is about 11% above the chosen \(\alpha\). Of the energy shifts estimated in this section, the largest comes from the assumption of bulk motion, which a thin channel breaks. In a 10 nm well with hard walls, the lowest state adds a perpendicular wavevector \(\pi/(10\ \mathrm{nm})\). At the same in-plane \(k\), the energy above the bulk edge rises from 0.193 to 0.254 eV, or by 32%. Of this, 0.085 eV is the subband edge. The in-plane part is therefore 0.169 eV, less than the bulk value, because the electron already sits higher on the nonparabolic band. Real barriers are finite, and penetration into them reduces the shift, to roughly 14 to 20% for typical InP, InAlAs or oxide barrier parameters. The hard-wall value of 32% is therefore an upper estimate for a flat well of this width. Band bending by a gate field is left out. At a sheet density of \(3\times10^{12}\ \mathrm{cm^{-2}}\) under a single gate it amounts to nearly 0.2 eV across the well, and it raises the confinement energy again.

Other omissions can be sized for the same electron:

- **More bands.** A three-band matrix with a rough spin-orbit splitting of 0.33 eV, the free-electron term and the same edge mass gives 0.196 eV at the same \(k\), about 1% higher. This matrix has no remote bands and no warping, and neither the sign nor the size of the shift is robust. An eight-band model with the same edge mass and typical Luttinger parameters gives 0.185 to 0.191 eV, 1 to 4% lower than the one-band value, depending on direction.
- **Temperature.** Suppose that a 100 K rise lowers the gap by roughly 0.03 eV, with \(m^*\) and \(1/\alpha\) proportional to the gap. In this two-level estimate, the energy at fixed \(k\) rises by about 3%.
- **Degeneracy.** For the lowest, spin-degenerate subband of the same 10 nm well, with \(n=3\times10^{12}\ \mathrm{cm^{-2}}\), \(k_F=\sqrt{2\pi n}=0.434\ \mathrm{nm^{-1}}\). The zero-temperature Fermi level is 0.132 eV above the subband edge, or 5.1 times \(k_BT\) at 300 K. Occupations then require Fermi–Dirac statistics.
- **Other valleys.** With a rough satellite-valley separation of 0.5 eV, the single-valley picture reaches its ceiling near a total wavevector of \(0.92\ \mathrm{nm^{-1}}\), which is about \(0.86\ \mathrm{nm^{-1}}\) in plane for the lowest subband of the 10 nm hard-wall well.

High fields raise two further questions. At 0.2 MV/cm the force is \(\mathcal F=0.02\) eV/nm. Inside the gap, at depth \(e\) below the conduction edge, the two-level relation gives a decay constant \(\kappa=\sqrt{e(1-e/E_g)/C}\). With \(dx=de/\mathcal F\) and \(e=E_gy\), the tunnelling exponent is

\[
2\int\kappa\,dx
=\frac{2E_g^{3/2}}{\mathcal F\sqrt C}\int_0^1\!\sqrt{y(1-y)}\,dy
=\frac{\pi E_g^{3/2}}{4\mathcal F\sqrt C}\approx26,
\]

since the integral is \(\pi/8\). In this two-level estimate the exponential factor is of order \(10^{-12}\), without a prefactor, and the process needs a field region at least \(E_g/\mathcal F\approx38\) nm long, so it does not limit a 20 nm path. The small factor does not make it negligible in thick layers. With the prefactor included, the generation rate is of order \(10^{19}\ \mathrm{cm^{-3}\,s^{-1}}\), which can match or exceed thermal generation in a depleted region. The estimate is also sensitive to the gap: \(E_g=1/\alpha\) gives an exponent of about 31. The exponent varies as \(1/\mathcal F\), however. At a local field of 1 MV/cm it is only about 5, and tunnelling can no longer be neglected. An electron crossing 20 nm without loss gains 0.40 eV. Added to the initial 0.19 eV, this stays below the gap, the least energy needed to create an electron-hole pair, but it exceeds the satellite-valley separation. Over this short path, intervalley transfer is therefore the earlier limit; the argument does not cover longer high-field regions.

## Choosing the settings

**Formula.** For \(\alpha\ge0\), use the stable form at all energies within the numerical range. If a code offers the subtracting form alone, a relative tolerance \(\epsilon\ll1\), well above \(u\), requires roughly \(\alpha\gamma\ge3u/(4\epsilon)\). Otherwise use double precision, which moves the problem to smaller \(\alpha\gamma\) but leaves \(\alpha=0\) undefined.

**Nonparabolicity.** Enter zero for a parabolic band if the stable form is in use. For a real valley, fit \(m^*\) and \(\alpha\) over the energies that will be occupied. In the example, even the smallest model error estimated above, about 1%, exceeds the rounding error of the stable form by more than four orders of magnitude, so higher precision would not improve the physics.

**Units.** Work in eV and nm, or in Hartree atomic units. In SI units \(\hbar^2\) is of order \(10^{-68}\ \mathrm{J^2\,s^2}\) and becomes zero in single precision. The error bounds also fail if \(k^2\) or \(\gamma\) underflows, or if an intermediate result such as \(2\gamma\) or \(4\alpha\gamma\) overflows.

**Consistency.** Use the same stored \(C\) and \(\alpha\) in both directions. If one direction uses a differently rounded constant, the round-trip error can grow by up to the relative difference between the two values. The values behind this guidance are listed in the numerical output below.

## Values computed for the example and the checks

```
unit roundoff u = 5.9605e-08
hbar^2/(2 m0) = 0.038100 eV nm^2
m*/m0 = 0.04, alpha = 1.2 1/eV, gap = 0.75 eV (rough)
C = 0.952496 eV nm^2
k = 0.5 1/nm
gamma (parabolic energy) = 0.238124 eV
4 alpha gamma = 1.142995
r = 1.463897
Kane energy = 0.193290 eV = 193.290 meV
parabolic excess = 23.19 %
single precision: relative errors against bisection
k = 0.5000 1/nm: E = 1.93290e-01 eV
  energy: rationalised 8.0e-08, textbook 7.4e-08
  k trip: rationalised 6.0e-08, textbook 0.0e+00
k = 0.0500 1/nm: E = 2.37447e-03 eV
  energy: rationalised 6.3e-08, textbook 9.6e-06
  k trip: rationalised 0.0e+00, textbook 4.8e-06
k = 0.0050 1/nm: E = 2.38117e-05 eV
  energy: rationalised 8.0e-08, textbook 8.2e-04
  k trip: rationalised 0.0e+00, textbook 4.1e-04
k = 0.0005 1/nm: E = 2.38124e-07 eV
  energy: rationalised 5.3e-08, textbook 4.3e-02
  k trip: rationalised 0.0e+00, textbook 2.1e-02
k = 0.0001 1/nm: E = 9.52495e-09 eV
  energy: rationalised 4.2e-08, textbook 1.0e+00
  k trip: rationalised 0.0e+00, textbook 1.0e+00
textbook energy is zero below k = 1.9776e-04 1/nm
textbook error law 3u/t at gamma = 1 meV: 3.73e-05
largest error / (3u/t), by decade of t from 1e-6: 1.000, 0.999, 0.998, 1.000
samples in each sweep = 200000
largest forward error = 3.88 u
largest k-E-k error = 3.85 u
largest E-k-E error = 5.88 u
hbar squared in SI, single precision = 0.0 J^2 s^2
three-band: splitting 0.33 eV, Ep = 20.04 eV
three-band energy = 0.19571 eV, change +1.25 %
10 nm well: subband edges 0.0853, 0.2812 eV
energy with in-plane k and confinement = 0.2544 eV
100 K rise, gap drop 0.03 eV: E = 0.19870 eV, change +2.80 %
sheet density = 3e+12 1/cm^2, kF = 0.4342 1/nm
Fermi level above first subband (T=0) = 0.1317 eV
kT at 300 K = 0.02585 eV, ratio = 5.10
satellite valley at 0.5 eV reached at k = 0.9165 1/nm
tunnelling at 0.2 MV/cm: exponent 26.13, factor 4.5e-12
energy gained over 20 nm = 0.40 eV
```
